# Ewald Summation of Dipole Forces with an Anisotropic Permittivity

Each displaced ion in a polar dielectric acts as a dipole, whose field falls as $1/r^3$. The force it exerts on the charge of another ion falls in the same way. The number of ions in a shell grows as $r^2$, so the absolute values of the terms add up like $\int dr/r$, which diverges. A sum cut off at a finite radius $R_c$ therefore keeps a contribution from its surface, which for a wave of wave number $q$ fades only once $qR_c\gg1$. Near zero wave vector this spoils the splitting between longitudinal and transverse phonons, and with it the static permittivity.

Ewald summation replaces the slow sum by two fast ones, divided by a parameter $\Lambda$ that has no physical meaning. The converged answer must not contain $\Lambda$. The method is built here for one ion per cell and then extended to many ions, Born charge tensors and a permittivity tensor.

## One ion per cell, by hand

Take a simple cubic lattice with cell volume $\Omega$, unit charges and permittivity 1. Let the displacements follow $\mathbf u(\mathbf R)=\mathbf u\,e^{i\mathbf q\cdot\mathbf R}$. Two charges with separation $\mathbf r=\mathbf r_j-\mathbf r_i$ have energy $1/r$ in reduced units. Differentiating with respect to $\mathbf r_j$ gives $+\nabla$ and with respect to $\mathbf r_i$ gives $-\nabla$, so the coupling is $-\nabla\nabla(1/r)$ and the sum needed is

$$B_{ab}(\mathbf q)=-\sum_{\mathbf R\ne0}e^{i\mathbf q\cdot\mathbf R}\,\partial_a\partial_b\frac1R .$$

Split $1/r=\mathrm{erf}(\Lambda r)/r+\mathrm{erfc}(\Lambda r)/r$. The second part decays like a Gaussian and is summed directly. The first is smooth, so its Fourier transform decays fast. To find the transform, use $\nabla^2(u/r)=u''/r$ with $u=\mathrm{erf}(\Lambda r)$. Since $u'=(2\Lambda/\sqrt\pi)e^{-\Lambda^2r^2}$,

$$-\nabla^2\frac{\mathrm{erf}(\Lambda r)}r=\frac{4\Lambda^3}{\sqrt\pi}e^{-\Lambda^2r^2}.$$

The right side is a Gaussian with integral $4\pi$ and transform $4\pi e^{-K^2/4\Lambda^2}$. On the left, $-\nabla^2$ becomes $K^2$. The smooth part thus has transform $4\pi e^{-K^2/4\Lambda^2}/K^2$, and $-\partial_a\partial_b$ multiplies it by $K_aK_b$.

The reciprocal sum includes the smooth part at $\mathbf R=0$, where an ion would act on itself. This must be removed. From

$$\frac{\mathrm{erf}(\Lambda r)}r=\frac{2\Lambda}{\sqrt\pi}\left(1-\frac{\Lambda^2r^2}3+\dots\right),\qquad \partial_a\partial_b r^2=2\delta_{ab},$$

the value of $-\partial_a\partial_b$ at the origin is $4\Lambda^3\delta_{ab}/(3\sqrt\pi)$. With $\mathbf K=\mathbf G+\mathbf q$,

$$B_{ab}=\frac{4\pi}\Omega\sum_{\mathbf K}\frac{K_aK_b}{K^2}e^{-K^2/4\Lambda^2}-\sum_{\mathbf R\ne0}e^{i\mathbf q\cdot\mathbf R}\partial_a\partial_b\frac{\mathrm{erfc}(\Lambda R)}R-\frac{4\Lambda^3}{3\sqrt\pi}\delta_{ab}.$$

The trace shows how the parts fit together. Away from the origin $\nabla^2(1/r)=0$, so $\nabla^2[\mathrm{erfc}(\Lambda r)/r]=(4\Lambda^3/\sqrt\pi)e^{-\Lambda^2r^2}$ and

$$\mathrm{Tr}\,B=\frac{4\pi}\Omega\sum_{\mathbf K}e^{-K^2/4\Lambda^2}-\frac{4\Lambda^3}{\sqrt\pi}\sum_{\mathbf R\ne0}e^{i\mathbf q\cdot\mathbf R}e^{-\Lambda^2R^2}-\frac{4\Lambda^3}{\sqrt\pi}.$$

The self term is the missing $\mathbf R=0$ member of the second sum. The completed sum equals the first by Poisson summation of a Gaussian. Hence $\mathrm{Tr}\,B=0$ for every $\Lambda$, provided $\mathbf q$ is not a reciprocal lattice vector.

As $\mathbf q\to0$, the term $\mathbf K=\mathbf q$ tends to $(4\pi/\Omega)\hat q_a\hat q_b$. The rest is continuous and, by cubic symmetry, proportional to $\delta_{ab}$. Zero trace fixes its coefficient:

$$B_{ab}\to\frac{4\pi}\Omega\left(\hat q_a\hat q_b-\frac{\delta_{ab}}3\right).$$

The longitudinal value is $8\pi/3\Omega$ and the transverse one $-4\pi/3\Omega$. The limit depends on direction.

## Adding the permittivity tensor

Electrons screen the ions through a symmetric, positive definite tensor $\varepsilon$, taken as independent of $\mathbf q$ and frequency. The potential obeys $\nabla\cdot\varepsilon\nabla\phi=-4\pi\delta(\mathbf r)$. Set $\mathbf r=\varepsilon^{1/2}\mathbf s$. Then $\nabla\cdot\varepsilon\nabla=\nabla_s^2$, and because $d^3r=\sqrt{\det\varepsilon}\,d^3s$, $\delta(\mathbf r)=\delta(\mathbf s)/\sqrt{\det\varepsilon}$. This is the ordinary Poisson equation, with solution

$$\phi=\frac1{\sqrt{\det\varepsilon}\,D},\qquad D=|\mathbf s|=\sqrt{\mathbf r\cdot\varepsilon^{-1}\mathbf r}.$$

With $\boldsymbol\Delta=\varepsilon^{-1}\mathbf r$ and $\partial_aD=\Delta_a/D$, the dipole coupling is

$$-\partial_a\partial_b\phi=\frac1{\sqrt{\det\varepsilon}}\left(\frac{\varepsilon^{-1}_{ab}}{D^3}-\frac{3\Delta_a\Delta_b}{D^5}\right).$$

The split must be made in $D$, not in $r$. The same substitution then turns $\mathbf K\cdot\mathbf r$ into $(\varepsilon^{1/2}\mathbf K)\cdot\mathbf s$, and the Jacobian cancels the prefactor of $\phi$:

$$\int d^3r\,e^{-i\mathbf K\cdot\mathbf r}\frac{\mathrm{erf}(\Lambda D)}{\sqrt{\det\varepsilon}\,D}=\frac{4\pi\,e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}}{\mathbf K\cdot\varepsilon\mathbf K}.$$

## The general lattice sum

Let the sites be $\boldsymbol\tau_i$, and put $\mathbf r=\mathbf R+\mathbf d$ with $\mathbf d=\boldsymbol\tau_j-\boldsymbol\tau_i$. For a smooth function $f$ with transform $\tilde f$,

$$\sum_{\mathbf R}f(\mathbf R+\mathbf d)e^{i\mathbf q\cdot\mathbf R}=\int\!\frac{d^3k}{(2\pi)^3}\tilde f(\mathbf k)e^{i\mathbf k\cdot\mathbf d}\sum_{\mathbf R}e^{i(\mathbf k+\mathbf q)\cdot\mathbf R}.$$

The last sum is $[(2\pi)^3/\Omega]\sum_{\mathbf G}\delta(\mathbf k+\mathbf q-\mathbf G)$, so $\mathbf k=\mathbf G-\mathbf q$. Renaming $\mathbf G\to-\mathbf G$ gives $\mathbf k=-\mathbf K$. The kernel is even, and the phase becomes $e^{-i\mathbf K\cdot\mathbf d}=e^{i\mathbf K\cdot(\boldsymbol\tau_i-\boldsymbol\tau_j)}$. Therefore

$$\begin{aligned}B_{ij}(\mathbf q)={}&\frac{4\pi}\Omega\sum_{\mathbf K}\frac{\mathbf K\mathbf K}{\mathbf K\cdot\varepsilon\mathbf K}e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}e^{i\mathbf K\cdot(\boldsymbol\tau_i-\boldsymbol\tau_j)}\\&-\frac1{\sqrt{\det\varepsilon}}\sum_{\mathbf R}{}'e^{i\mathbf q\cdot\mathbf R}\,\nabla\nabla\frac{\mathrm{erfc}(\Lambda D)}D-\delta_{ij}\frac{4\Lambda^3\varepsilon^{-1}}{3\sqrt\pi\sqrt{\det\varepsilon}}.\end{aligned}$$

The prime omits $\mathbf r=0$. At $\mathbf q=0$ the term $\mathbf K=0$ is omitted too. The self term follows as before, now with $\partial_a\partial_bD^2=2\varepsilon^{-1}_{ab}$.

For the real-space part let $g=(2\Lambda/\sqrt\pi)e^{-\Lambda^2D^2}$. One derivative of $\mathrm{erfc}(\Lambda D)/D$ gives $s\Delta_a$, with $s=-\mathrm{erfc}(\Lambda D)/D^3-g/D^2$. The next gives $s\,\varepsilon^{-1}_{ab}+(s'/D)\Delta_a\Delta_b$. Using $g'=-2\Lambda^2Dg$,

$$\frac{s'}D=\frac{3\,\mathrm{erfc}(\Lambda D)}{D^5}+\frac{3g}{D^4}+\frac{2\Lambda^2g}{D^2}.$$

## Why $\Lambda$ drops out

Differentiate each part with respect to $\Lambda$. In the reciprocal sum the exponential supplies $\mathbf K\cdot\varepsilon\mathbf K/2\Lambda^3$, which cancels the denominator:

$$\frac{2\pi}{\Omega\Lambda^3}\sum_{\mathbf K}\mathbf K\mathbf K\,e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}e^{i\mathbf K\cdot(\boldsymbol\tau_i-\boldsymbol\tau_j)}.$$

In real space $\partial_\Lambda[\mathrm{erfc}(\Lambda D)/D]=-(2/\sqrt\pi)e^{-\Lambda^2D^2}$, which gives

$$\frac2{\sqrt{\pi\det\varepsilon}}\sum_{\mathbf R}{}'e^{i\mathbf q\cdot\mathbf R}\,\nabla\nabla e^{-\Lambda^2D^2}.$$

At the origin $\nabla\nabla e^{-\Lambda^2D^2}=-2\Lambda^2\varepsilon^{-1}$. The missing term would be $-4\Lambda^2\varepsilon^{-1}/\sqrt{\pi\det\varepsilon}$, which is the derivative of the self term. The real-space sum is thereby complete. The transform of $e^{-\Lambda^2D^2}$ is $\sqrt{\det\varepsilon}\,(\pi^{3/2}/\Lambda^3)e^{-\mathbf K\cdot\varepsilon\mathbf K/4\Lambda^2}$, and $\nabla\nabla$ becomes $-\mathbf K\mathbf K$. Poisson summation turns the completed sum into minus the reciprocal expression, so $\partial B_{ij}/\partial\Lambda=0$. At $\mathbf q=0$ the omitted $\mathbf K=0$ term would contribute nothing to this derivative, and the proof still holds.

For $\mathbf q$ not a reciprocal lattice vector, let $\Lambda\to0$. The reciprocal and self parts vanish, leaving the original dipole sum, with erfc multiplying the potential $1/D$ as a gentle convergence factor. This identifies the constant value as the required one.

## From lattice sums to force constants

A displacement $\mathbf u$ of ion $i$ makes the dipole $eZ_i\mathbf u$, where $Z_i$ is its Born charge tensor and $\sum_iZ_i=0$. A rigid shift of the crystal must produce no force, so each on-site block is minus the sum of all the other couplings:

$$C_{ij}(\mathbf q)=\frac{e^2}{4\pi\epsilon_0}\Big[Z_i^TB_{ij}(\mathbf q)Z_j-\delta_{ij}\sum_lZ_i^TB_{il}(0)Z_l\Big].$$

The self term is independent of $\mathbf q$ and diagonal in the sites. It appears in both terms with opposite signs and cancels in $C$, although $B$ needs it. The omitted $\mathbf K=0$ term does no harm in the second sum, because its limit is proportional to $\sum_lZ_l=0$.

The on-site block must be a symmetric matrix, since it is a second derivative of an energy. Site symmetry ensures this in the example below. In a crystal of low symmetry it has to be checked.

As $\mathbf q\to0$, the term $\mathbf K=\mathbf q$ adds to $C_{ij}(0)$

$$\frac{e^2}{4\pi\epsilon_0}\,\frac{4\pi}\Omega\,\frac{(\mathbf q\cdot Z_i)(\mathbf q\cdot Z_j)}{\mathbf q\cdot\varepsilon\mathbf q}.$$

## Choosing the cutoff and $\Lambda$

Keep terms with $\Lambda D\le X$ and $\sqrt{\mathbf K\cdot\varepsilon\mathbf K}/2\Lambda\le X$. Replacing the omitted sums by integrals gives tails governed by $\int_X^\infty x^2e^{-x^2}dx\approx\tfrac12Xe^{-X^2}$. This is an estimate, not a bound, because lattice points come in discrete shells.

In the coordinates $\mathbf s$ the cell volume is $v=\Omega/\sqrt{\det\varepsilon}$. The real-space sum has about $(4\pi/3)X^3/(\Lambda^3v)$ terms and the reciprocal sum about $(4\pi/3)X^3\Lambda^3v/\pi^3$. They are equal at $\Lambda_0=\sqrt\pi\,v^{-1/3}$.

## A worked case: a rutile capacitor dielectric

The parameters are rough values in the regime of rutile TiO$_2$: $a=0.46$ nm, $c=0.296$ nm, $\Omega=0.06263$ nm$^3$, and permittivity 7.0 across and 8.5 along $c$. The Born charges along $c$ are $7.6$ for Ti and $-3.8$ for O; the in-plane components and the internal coordinate are in the numerical output. At $\mathbf q=(0.25,0.15,0.35)$ reciprocal vectors and $X=6.5$, the raw Ti1$z$–Ti1$z$ element, with charges and prefactor included, has these parts in eV/nm$^2$:

| $\Lambda$ (1/nm) | reciprocal | real | self | total |
|---|---:|---:|---:|---:|
| 7.318 | 109.364 | 1214.799 | −141.350 | 1182.814 |
| 12.197 | 920.491 | 916.720 | −654.397 | 1182.814 |
| 19.515 | 3623.684 | 239.541 | −2680.410 | 1182.814 |

The self part can be checked by hand at the middle value, which is $\Lambda_0$:

$$-1.439965\times7.6^2\times\frac{4\times12.197^3}{3\sqrt\pi\times8.5\sqrt{7\times7\times8.5}}\approx-654.4 .$$

There the sums use 206 reciprocal and 198 real-space vectors, nearly balanced as predicted. Translational invariance changes the element to 1607.106 eV/nm$^2$. Over the three $\Lambda$, the whole matrix changes by $5.1\times10^{-15}$ of its largest element.

Agreement requires convergence. Relative to the largest element, the worst error over the same three $\Lambda$ is $5.6\times10^{-2}$ at $X=2$, $3.2\times10^{-4}$ at $X=3$, $5.4\times10^{-7}$ at $X=4$ and $5.5\times10^{-11}$ at $X=5$. The scale $Xe^{-X^2}$, whose prefactor was not derived, gives $3.7\times10^{-2}$, $3.7\times10^{-4}$, $4.5\times10^{-7}$ and $6.9\times10^{-11}$.

## What the matrix says about the capacitor

Symmetry allows one infrared mode along $c$: all Ti ions move against all O ions. Let $w$ be their relative displacement and $\mu=19.179$ u the reduced mass of a TiO$_2$ unit. With $Z=7.6$ and two units per cell,

$$\mu\ddot w=-\mu\omega_{TO}^2w+ZeE,\qquad P=\frac{2Zew}\Omega .$$

In a longitudinal wave along $c$, $\epsilon_0\varepsilon_\parallel E+P=0$. Inserting $E=-2Zew/(\epsilon_0\varepsilon_\parallel\Omega)$ gives

$$\omega_{LO}^2=\omega_{TO}^2+\frac{2Z^2e^2}{\epsilon_0\varepsilon_\parallel\Omega\mu}.$$

Divided by $(2\pi)^2$, the last term is 500.34 THz$^2$. The Ewald matrix at small $\mathbf q$ gives $-234.52$ THz$^2$ for the transverse mode and $265.81$ for the longitudinal one. Before rounding, their difference is again 500.34 THz$^2$.

In this model, dipoles alone would make the transverse mode unstable. With a rough input $f_{TO}=5.0$ THz, short-range forces must supply $25.00+234.52=259.52$ THz$^2$. The small remainder comes from two large terms: with the short-range part held fixed, a 10% stronger transverse dipole term would lower $f_{TO}^2$ from 25 to about 1.5 THz$^2$. This division into dipole and short-range parts belongs to the model, which uses point dipoles and the macroscopic $\varepsilon$ down to nearest-neighbour distance. It is also sensitive to the rough inputs: moving the internal coordinate from 0.305 to 0.300 or 0.310 changes $-234.52$ to about $-209$ or $-262$ THz$^2$, while the splitting of 500.34 THz$^2$ does not depend on that coordinate.

The longitudinal frequency is $\sqrt{25.00+500.34}=22.9$ THz, or 94.8 meV. In a static field $w=ZeE/(\mu\omega_{TO}^2)$. Adding $P/(\epsilon_0E)$ to $\varepsilon_\parallel$ gives

$$\varepsilon_{\rm static}=\varepsilon_\parallel+\frac{2Z^2e^2}{\epsilon_0\Omega\mu\,\omega_{TO}^2}=\varepsilon_\parallel\frac{\omega_{LO}^2}{\omega_{TO}^2}\approx179 .$$

Replacing the tensor by its isotropic mean, 7.5, while keeping $f_{TO}$ fixed raises $f_{LO}$ to 24.3 THz. At the wave vector of the table it changes the matrix by up to 18% of its largest element. Convergence in $\Lambda$ cannot reveal this error, because the isotropic sum is also independent of $\Lambda$.

## Checks by other routes

Two tests use a triclinic cell with rows $(1,0.1,0)$, $(0.05,1.1,0.2)$, $(-0.1,0.15,0.95)$ and a second site at fractions $(0.45,0.55,0.40)$. The permittivity has diagonal $(2,3,1.5)$ and elements $xy=0.3$, $xz=0.1$, $yz=-0.2$.

The first sums the bare dipole couplings at $\mathbf q=(0.37,0.21,-0.44)$ reciprocal vectors under windows $e^{-r^2/2L^2}$, with $L=4.5$, $4.5\sqrt2$ and $9$. A window smears the reciprocal kernel over a width $1/L$, so the error is a series in $1/L^2$. The combination $(A_1-6A_2+8A_3)/3$ of the three results removes its first two terms. It agrees with the raw Ewald sum to $6.4\times10^{-8}$ of the largest element.

The second places charges $+1$ and $-1$ on the sites, doubles the cell along its third vector, and differentiates the Coulomb energy numerically. Adding or subtracting the couplings to the two copies gives $C$ at zero wave vector and at half the third reciprocal vector. The largest relative difference is $1.4\times10^{-5}$. This confirms the signs and the on-site term for scalar charges; it does not test the tensor form of $Z_i$. At these two wave vectors $C$ is real, so the complex phases are tested by the first comparison, not by this one.

## Where the model stops

For real rutile at room temperature the static permittivity along $c$ is roughly 170, so the model is in the right range; its soft frequency was an input, and moving it from 4.8 to 5.2 THz moves the result from 193 to 166. A chip runs warm, which breaks the assumption of fixed force constants. If $f_{TO}$ rises to a rough 5.3 THz at 400 K, with the splitting held fixed, the permittivity falls from 179 to 160. Device films may also differ in grain orientation and have interface layers, whose effects are not sized here.

Other limits depend on wave vector. The zone edge along $c$ is at 10.6 nm$^{-1}$. At half that wave number, but in an oblique direction, an assumed oxygen quadrupole of $0.1\,e$ nm would correct the dipole coupling by a relative order $qQ/2|Z_O|\approx7\%$. This estimate concerns only the long-wave term $\mathbf K=\mathbf q$. For $\mathbf q$ and the motion both along $c$ that term vanishes, because the oxygen sites lie on mirror planes normal to $c$. The terms with in-plane $\mathbf G$ remain, even at $\mathbf q=0$. For motion along $c$, symmetry allows the quadrupole component that pairs $z$ with the in-plane (110) axis. At $0.1\,e$ nm and half the zone edge along $c$ its coupling is about 19% of the Ti1–O1 $zz$ dipole coupling, and it exceeds the small Ti2–O1 one. Such terms are analytic in $\mathbf q$ and are counted here among the short-range forces. In a 10 nm film the bulk sum is reliable only for wave numbers much larger than the inverse thickness, 0.1 nm$^{-1}$. At comparable or smaller ones the wave senses both surfaces, and metal electrodes change the boundary condition on the longitudinal field. Retardation matters near and below 0.0014 nm$^{-1}$.

For a rough electronic gap of 3 eV, the frequency dependence of $\varepsilon$ is of relative order $(hf_{LO}/3\ \mathrm{eV})^2\approx10^{-3}$. In linear response, a macroscopic field of 1 MV/cm along $c$ moves Ti against O by 3.9 pm. This is 2% of the 0.198 nm Ti–O bond, but that bond is perpendicular to $c$ and hardly changes length. The 0.195 nm bonds inclined to $c$ lengthen or shorten by about 1.5%. Whether a given film withstands this field is a separate question, not treated here. The anharmonic correction at that displacement needs higher force constants, which this model does not contain.

## Calculated quantities

```
Rough model in the regime of rutile TiO2
a, c = 0.46, 0.296 nm; internal u = 0.305; volume = 0.06263 nm^3
eps perpendicular, parallel to c = 7.0, 8.5
Born charge Ti1: xx 6.4, xy 1.0, zz 7.6 e
Born charge O1: xx -3.2, xy -1.8, zz -3.8 e
Ti2 and O3, O4 have the opposite xy sign; O2 is as O1
masses Ti, O = 47.87, 16.00 u
e^2/(4 pi eps0) = 1.439965 eV nm
q = [0.25, 0.15, 0.35] reciprocal vectors; balanced Lambda = 12.1967 1/nm
Raw Ti1z-Ti1z element, parts in eV/nm^2:
 Lambda 7.318 1/nm: 46 K vectors, 952 R vectors
  recip 109.364378, real 1214.799465, self -141.349750
  total 1182.81409315
 Lambda 12.197 1/nm: 206 K vectors, 198 R vectors
  recip 920.490888, real 916.720195, self -654.396990
  total 1182.81409315
 Lambda 19.515 1/nm: 850 K vectors, 46 R vectors
  recip 3623.683588, real 239.540578, self -2680.410072
  total 1182.81409315
Full matrix: largest relative change with Lambda = 5.1e-15
Corrected Ti1z-Ti1z element = 1607.105803 eV/nm^2
Largest relative truncation error over the three Lambda:
 cutoff X = 2: error 5.62e-02; X exp(-X^2) = 3.66e-02
 cutoff X = 3: error 3.16e-04; X exp(-X^2) = 3.70e-04
 cutoff X = 4: error 5.42e-07; X exp(-X^2) = 4.50e-07
 cutoff X = 5: error 5.50e-11; X exp(-X^2) = 6.94e-11
c-axis mode: reduced mass = 19.179 u; input f_TO = 5.0 THz
Dipole part of f^2: transverse -234.52, longitudinal 265.81 THz^2
Difference = 500.34 THz^2; closed formula 500.34 THz^2
Short-range part needed = 259.52 THz^2
f_LO = 22.920 THz = 94.79 meV
Static permittivity along c = 178.62; from driven ions 178.62
Isotropic mean eps = 7.50: f_LO = 24.332 THz
 largest matrix change at q = 17.82 %
Zone edge along c = 10.613 1/nm
Quadrupole 0.1 e nm (assumed): 7.0 % at half the edge
Retardation below q = 0.00140 1/nm = 1.3e-04 of edge
Film of 10 nm: bulk sum fails below 0.10 1/nm = 0.0094 of edge
Electronic dispersion, gap 3.0 eV: (h f_LO/gap)^2 = 1.0e-03
Rough warming 300 to 400 K, f_TO = 5.3 THz: permittivity 159.9
At 1 MV/cm: Ti-O shift 3.87 pm = 1.95 % of 0.1984 nm
Triclinic checks: flux error 1.0e-13, direct sum 6.4e-08
 energy Hessian 1.4e-05, Lambda change 1.7e-15
```
